# Hydrogen 2p in a Magnetic Field: Linear and Quadratic Terms: a program that tests the result

```python
"""
Electron (charge -1) in a uniform magnetic field B along z, atomic units.
Claim: with A = (B/2)(-y, x, 0),
    (p + A)^2/2 = p^2/2 + B Lz/2 + B^2 (x^2 + y^2)/8,
and in the field-free hydrogen 2p orbitals with m = +1 or -1 the last two
terms have equal size at B = 1/6 atomic unit.
rho^2 = x^2 + y^2;  R = (quadratic mean)/(size of linear mean), |m| = 1.
"Relaxed" means: lowest state of |m| = 1 and even z-parity in the field.
Spin, nuclear motion and relativity are left out.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import (eval_genlaguerre, gammaln, lpmv,
                           roots_laguerre, roots_legendre)

# ---------- operator identity, checked on an arbitrary function ----------
x, y, z = sp.symbols("x y z", real=True)
B = sp.symbols("B", positive=True)
coords = (x, y, z)
f = sp.Function("f")(x, y, z)
A_sym = (-B*y/2, B*x/2, sp.Integer(0))
A_landau = (sp.Integer(0), B*x, sp.Integer(0))


def minimal_coupling(func, A):
    total = 0
    for q, a in zip(coords, A):
        once = -sp.I*sp.diff(func, q) + a*func
        total += -sp.I*sp.diff(once, q) + a*once
    return total/2


def Lz(func):
    return -sp.I*(x*sp.diff(func, y) - y*sp.diff(func, x))


def laplacian(func):
    return sum(sp.diff(func, q, 2) for q in coords)


for A in (A_sym, A_landau):
    curl = (sp.diff(A[2], y) - sp.diff(A[1], z),
            sp.diff(A[0], z) - sp.diff(A[2], x),
            sp.diff(A[1], x) - sp.diff(A[0], y))
    assert [sp.simplify(c) for c in curl] == [0, 0, B]
    assert sum(sp.diff(a, q) for a, q in zip(A, coords)) == 0

expanded = -laplacian(f)/2 + B*Lz(f)/2 + B**2*(x**2 + y**2)*f/8
assert sp.expand(minimal_coupling(f, A_sym) - expanded) == 0

# Landau gauge: same operator after a change of phase
phase = sp.exp(-sp.I*B*x*y/2)
gauge_gap = minimal_coupling(phase*f, A_landau)/phase - expanded
assert sp.simplify(sp.expand(gauge_gap)) == 0

# ---------- hydrogen 2p orbitals ----------
r_cart = sp.sqrt(x**2 + y**2 + z**2)
r, th, ph = sp.symbols("r theta phi", positive=True)


def check_orbital(psi, m):
    residual = -laplacian(psi)/2 - psi/r_cart + psi/8
    assert sp.simplify(residual/psi) == 0
    assert sp.simplify(Lz(psi)/psi - m) == 0


decay = sp.exp(-r_cart/2)
check_orbital((x + sp.I*y)*decay/(8*sp.sqrt(sp.pi)), 1)
check_orbital((x - sp.I*y)*decay/(8*sp.sqrt(sp.pi)), -1)
check_orbital(z*decay/(4*sp.sqrt(2*sp.pi)), 0)

density_m1 = r**2*sp.sin(th)**2*sp.exp(-r)/(64*sp.pi)
density_m0 = r**2*sp.cos(th)**2*sp.exp(-r)/(32*sp.pi)


def mean(density, quantity):
    g = sp.expand(density*quantity*r**2*sp.sin(th))
    g = sp.integrate(g, (r, 0, sp.oo))
    g = sp.integrate(g, (th, 0, sp.pi))
    return sp.simplify(sp.integrate(g, (ph, 0, 2*sp.pi)))


assert mean(density_m1, 1) == 1 and mean(density_m0, 1) == 1
r2_mean = mean(density_m1, r**2)
sin2_mean = mean(density_m1, sp.sin(th)**2)
rho2_m1 = mean(density_m1, r**2*sp.sin(th)**2)
rho2_m0 = mean(density_m0, r**2*sp.sin(th)**2)
x2_m1 = mean(density_m1, r**2*sp.sin(th)**2*sp.cos(ph)**2)
assert (r2_mean, sin2_mean) == (30, sp.Rational(4, 5))
assert (rho2_m1, rho2_m0) == (24, 12)
landau_over_symmetric = (x2_m1/2)/(rho2_m1/8)
assert landau_over_symmetric == 2

B_equal = 4/rho2_m1
assert B_equal == sp.Rational(1, 6)
Beq = float(B_equal)

# ---------- free electron, lowest Landau level, m = -1 ----------
free = (x - sp.I*y)*sp.exp(-B*(x**2 + y**2)/4)
assert sp.simplify(minimal_coupling(free, A_sym)/free - B/2) == 0
assert sp.simplify(Lz(free)/free + 1) == 0
s = sp.symbols("s", positive=True)
weight = s**3*sp.exp(-B*s**2/2)
rho2_free = sp.simplify(sp.integrate(s**2*weight, (s, 0, sp.oo))
                        / sp.integrate(weight, (s, 0, sp.oo)))
R_free = sp.simplify(B*rho2_free/4)
assert R_free == 1

# ---------- relaxed state by diagonalization ----------
nodes, weights = roots_laguerre(60)
cos_nodes, cos_weights = roots_legendre(60)


def relaxed(field, n_rad=24, n_ang=8):
    """Energy without the linear term, and the means that build it."""
    lam = 1 + 2*np.sqrt(field)
    u, du = [], []
    for k in range(n_rad):
        norm = np.exp(0.5*(gammaln(k + 1) - gammaln(k + 5)))
        lag = eval_genlaguerre(k, 4, nodes)
        dlag = -eval_genlaguerre(k - 1, 5, nodes) if k else 0*nodes
        u.append(norm*nodes**2*lag)
        du.append(norm*(2*nodes*lag + nodes**2*(dlag - lag/2)))
    u, du = np.array(u), np.array(du)

    def radial(g):
        return (u*weights*g) @ u.T

    assert np.allclose(radial(1.0), np.eye(n_rad), atol=1e-8)
    ells = np.arange(1, 2*n_ang, 2)
    Y = np.array([lpmv(1, l, cos_nodes) for l in ells])
    Y /= np.sqrt((Y**2) @ cos_weights)[:, None]
    sin2 = (Y*cos_weights*(1 - cos_nodes**2)) @ Y.T
    eye = np.eye(n_ang)
    kinetic = lam**2/2*(np.kron(eye, (du*weights) @ du.T)
                        + np.kron(np.diag(ells*(ells + 1.0)),
                                  radial(nodes**-2)))
    inverse_r = lam*np.kron(eye, radial(1/nodes))
    rho2 = np.kron(sin2, radial(nodes**2))/lam**2
    H = kinetic - inverse_r + field**2*rho2/8
    energy, vec = eigh((H + H.T)/2, subset_by_index=[0, 0])
    v = vec[:, 0]
    return energy[0], v @ kinetic @ v, v @ inverse_r @ v, v @ rho2 @ v


def relaxed_R(field):
    return field*relaxed(field)[3]/4


assert abs(relaxed(0.0)[0] + 1/8) < 1e-9
weak = 0.005
weak_shift = relaxed(weak)[0] + 1/8
assert abs(weak_shift/(float(rho2_m1)*weak**2/8) - 1) < 0.01

fields = [0.01, 0.05, Beq, 0.5, 1.0, 2.0]
table = []
for b in fields:
    e, t, inv_r, rho2 = relaxed(b)
    e_big, _, _, rho2_big = relaxed(b, 28, 10)
    assert abs(e - e_big) < 1e-5 and abs(rho2/rho2_big - 1) < 1e-4
    dia = b**2*rho2/8
    assert abs(2*t - 2*dia - inv_r) < 1e-4      # scaling relation
    table.append((b, b*float(rho2_m1)/4, rho2, b*rho2/4))
ratios = [row[3] for row in table]
assert all(a < b for a, b in zip(ratios, ratios[1:]))
assert max(ratios) < 1
assert all(row[3] < row[1] for row in table)

B_half = brentq(lambda b: relaxed_R(b) - 0.5, 0.02, 1.0, xtol=1e-8)
e_rel, t_rel, inv_rel, rho2_rel = relaxed(Beq)
shift_rel = e_rel + 1/8
shift_first = float(rho2_m1)*Beq**2/8
assert shift_rel < shift_first

# ---------- SI values ----------
a0 = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
tesla = const.hbar/(const.e*a0**2)


def terms_eV(field_T):
    linear = const.e*const.hbar*field_T/(2*const.m_e)/const.e
    quad = const.e**2*field_T**2*float(rho2_m1)*a0**2/(8*const.m_e)/const.e
    return linear, quad


lin_eq, quad_eq = terms_eV(Beq*tesla)
assert abs(lin_eq/quad_eq - 1) < 1e-8
assert abs(lin_eq/(Beq/2*hartree_eV) - 1) < 1e-7
lab = 10.0
lin_lab, quad_lab = terms_eV(lab)
assert abs(quad_lab/lin_lab/(lab/(Beq*tesla)) - 1) < 1e-8

# ---------- output ----------
print("HYDROGEN 2p, FIELD-FREE ORBITALS")
print(f"<r^2>, any m: {float(r2_mean):.0f} bohr^2")
print(f"<sin^2 theta>, |m|=1: {float(sin2_mean):.2f}")
print(f"<x^2+y^2>, |m|=1: {float(rho2_m1):.0f} bohr^2")
print(f"<x^2+y^2>, m=0: {float(rho2_m0):.0f} bohr^2")
print(f"quadratic mean, Landau/symmetric gauge: "
      f"{float(landau_over_symmetric):.1f}")
print("EQUALITY FIELD, |m|=1")
print(f"B_equal: {Beq:.6f} a.u.")
print(f"atomic unit of field: {tesla:.5e} T")
print(f"B_equal: {Beq*tesla:.4e} T")
print(f"size of linear term there: {lin_eq:.4f} eV")
print(f"quadratic term there: {quad_eq:.4f} eV")
print(f"each term there: {Beq/2:.6f} hartree")
print(f"first-order energy, m=-1: {-1/8 - Beq/2 + shift_first:.6f} hartree")
print(f"first-order energy, m=+1: {-1/8 + Beq/2 + shift_first:.6f} hartree")
print("LABORATORY FIELD")
print(f"chosen field: {lab:.1f} T")
print(f"size of linear term: {lin_lab:.4e} eV")
print(f"quadratic term: {quad_lab:.4e} eV")
print(f"quadratic/linear: {quad_lab/lin_lab:.4e}")
print("RELAXED STATE AT B_equal")
print(f"first-order diamagnetic shift: {shift_first:.5f} hartree")
print(f"relaxed diamagnetic shift: {shift_rel:.5f} hartree")
print(f"relaxed quadratic mean: {Beq**2*rho2_rel/8:.5f} hartree")
print("RATIO R = quadratic/linear in size, |m|=1")
for b, r_un, rho2, r_rel in table:
    print(f"B={b:.4f} a.u.: R unperturbed {r_un:.3f}, "
          f"relaxed {r_rel:.3f}, relaxed <x^2+y^2> {rho2:.3f} bohr^2")
print(f"free electron, lowest Landau level, m=-1: R = {float(R_free):.1f}")
print(f"relaxed R = 1/2 at B = {B_half:.4f} a.u.")
print(f"relaxed R = 1/2 at B = {B_half*tesla:.3e} T")
print("no test failed")
```

It prints:

```
HYDROGEN 2p, FIELD-FREE ORBITALS
<r^2>, any m: 30 bohr^2
<sin^2 theta>, |m|=1: 0.80
<x^2+y^2>, |m|=1: 24 bohr^2
<x^2+y^2>, m=0: 12 bohr^2
quadratic mean, Landau/symmetric gauge: 2.0
EQUALITY FIELD, |m|=1
B_equal: 0.166667 a.u.
atomic unit of field: 2.35052e+05 T
B_equal: 3.9175e+04 T
size of linear term there: 2.2676 eV
quadratic term there: 2.2676 eV
each term there: 0.083333 hartree
first-order energy, m=-1: -0.125000 hartree
first-order energy, m=+1: 0.041667 hartree
LABORATORY FIELD
chosen field: 10.0 T
size of linear term: 5.7884e-04 eV
quadratic term: 1.4776e-07 eV
quadratic/linear: 2.5526e-04
RELAXED STATE AT B_equal
first-order diamagnetic shift: 0.08333 hartree
relaxed diamagnetic shift: 0.05606 hartree
relaxed quadratic mean: 0.04430 hartree
RATIO R = quadratic/linear in size, |m|=1
B=0.0100 a.u.: R unperturbed 0.060, relaxed 0.060, relaxed <x^2+y^2> 23.818 bohr^2
B=0.0500 a.u.: R unperturbed 0.300, relaxed 0.260, relaxed <x^2+y^2> 20.794 bohr^2
B=0.1667 a.u.: R unperturbed 1.000, relaxed 0.532, relaxed <x^2+y^2> 12.759 bohr^2
B=0.5000 a.u.: R unperturbed 3.000, relaxed 0.735, relaxed <x^2+y^2> 5.881 bohr^2
B=1.0000 a.u.: R unperturbed 6.000, relaxed 0.822, relaxed <x^2+y^2> 3.286 bohr^2
B=2.0000 a.u.: R unperturbed 12.000, relaxed 0.882, relaxed <x^2+y^2> 1.764 bohr^2
free electron, lowest Landau level, m=-1: R = 1.0
relaxed R = 1/2 at B = 0.1447 a.u.
relaxed R = 1/2 at B = 3.401e+04 T
no test failed
```
